# Saturation Island Density with Stable Dimers: The One-Third Power Law: test program

```python
"""
Result under test: with stable immobile dimers and no desorption, the density N
of islands on a surface obeys, for R = F/D -> 0,
    N^3 = s1*R/(2*s^2) * (1 - exp(-6*theta)),
so the saturation density scales as (F/D)^(1/3).
F: flux (monolayer/s); D: adatom diffusivity (sites^2/s); theta = F*time;
s1, s: capture numbers of adatoms and islands; densities are per lattice site.
The loss term is coalescence of randomly placed compact islands, in the
low-coverage form for equal sizes. Growing, merging islands are lost faster than
this above about 0.1 monolayer, so the factor 6 is a model value there.
"""
import random
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial import cKDTree

S1, S = 3.0, 7.0


def lattice_capture(z):
    """Capture number of a disc covering a fraction z of its circular cell."""
    return 4*np.pi*(1 - z)/(-np.log(z) - (3 - z)*(1 - z)/2)


def grow(R, thetas, split=0.0, mobility=0.0, varying=False):
    """Full rate equations for adatoms a, dimers d and larger islands b.
    split: dimer dissociation rate / D; mobility: dimer diffusivity / D.
    varying: coverage-dependent capture number and shadowed flux.
    Returns the adatom density and the total island density."""
    q = 1 + mobility

    def capture(t):
        return lattice_capture(max(t, 1e-14)) if varying else S

    def rates(t, y):
        a, d, b = y
        c = capture(t)
        source = 1 - t if varying else 1.0
        return [source + (-2*S1*a*a + 2*split*d - c*q*a*d - c*a*b)/R,
                (S1*a*a - split*d - c*q*a*d - 2*S1*mobility*d*d
                 - c*mobility*d*b)/R - 2*d,
                (c*q*a*d + S1*mobility*d*d)/R - 2*b]

    def jacobian(t, y):
        a, d, b = y
        c = capture(t)
        return np.array([
            [(-4*S1*a - c*q*d - c*b)/R, (2*split - c*q*a)/R, -c*a/R],
            [(2*S1*a - c*q*d)/R,
             (-split - c*q*a - 4*S1*mobility*d - c*mobility*b)/R - 2,
             -c*mobility*d/R],
            [c*q*d/R, (c*q*a + 2*S1*mobility*d)/R, -2.0]])

    thetas = np.atleast_1d(thetas)
    sol = solve_ivp(rates, (0, thetas[-1]), [0.0, 0.0, 0.0], method="Radau",
                    jac=jacobian, t_eval=thetas, rtol=1e-7,
                    atol=1e-9*R**(2/3))
    assert sol.success
    return sol.y[0], sol.y[1] + sol.y[2]


def saturation(R):
    return (S1*R/(2*S*S))**(1/3)


def closed_form(R, theta):
    return saturation(R)*(1 - np.exp(-6*theta))**(1/3)


def slope(n_high, n_low, ratio):
    return np.log(n_high/n_low)/np.log(ratio)


# Closed form against the full equations, with the order of its error.
theta_end = 0.3
full = {R: grow(R, theta_end)[1][0] for R in (1e-9, 1e-10, 1e-12)}
errors = {R: abs(full[R]/closed_form(R, theta_end) - 1) for R in full}
assert errors[1e-12] < 1e-3
error_order = slope(errors[1e-9], errors[1e-12], 1e3)
assert abs(error_order - 1/3) < 0.04
exponent = slope(full[1e-10], full[1e-12], 100)
assert abs(exponent - 1/3) < 0.002
early = grow(1e-12, 0.001)[1][0]
early_law = (3*S1*1e-12*0.001/S**2)**(1/3)
assert abs(early/early_law - 1) < 0.02

# Coalescence law: count touching pairs among randomly placed discs.
generator = np.random.default_rng(4)
disc_count, disc_cover = 200000, 0.05
radius = np.sqrt(disc_cover/(np.pi*disc_count))
tree = cKDTree(generator.random((disc_count, 2)), boxsize=1.0)
pairs_per_disc = len(tree.query_pairs(2*radius, output_type="ndarray"))/disc_count
assert abs(pairs_per_disc/(2*disc_cover) - 1) < 0.03


def numerical_capture(z, cells=4000):
    """Finite-volume diffusion around an absorbing disc; cell radius is one."""
    edge = np.linspace(np.sqrt(z), 1, cells + 1)
    h = edge[1] - edge[0]
    centre = (edge[1:] + edge[:-1])/2
    left = edge[:-1]/h
    left[0] *= 2
    right = edge[1:]/h
    right[-1] = 0
    band = np.zeros((3, cells))
    band[0, 1:] = -right[:-1]
    band[1] = left + right
    band[2, :-1] = -left[1:]
    density = solve_banded((1, 1), band, centre*h)
    return np.pi*(1 - z)/np.sum(2*density*centre*h)


for z in (0.01, 0.1, 0.3):
    assert abs(numerical_capture(z)/lattice_capture(z) - 1) < 1e-3


# Coverage-dependent capture: a true maximum with the same exponent.
def scaled_density(theta):
    value = quad(lambda u: 3*S1*(1 - u)**2/lattice_capture(u)**2
                 * np.exp(-6*(theta - u)), 0, theta, limit=200)[0]
    return value**(1/3)


peak = minimize_scalar(lambda t: -scaled_density(t), bounds=(0.005, 0.3),
                       method="bounded", options={"xatol": 1e-6})
theta_peak, G_peak = peak.x, -peak.fun
assert scaled_density(0.01) < G_peak and scaled_density(0.29) < G_peak
grid = np.linspace(0.005, 0.3, 119)
peak_full = {R: grow(R, grid, varying=True)[1].max() for R in (1e-10, 1e-12)}
peak_exponent = slope(peak_full[1e-10], peak_full[1e-12], 100)
assert abs(peak_exponent - 1/3) < 0.005
assert abs(peak_full[1e-12]/(G_peak*1e-4) - 1) < 0.02

# Rapidly dissociating dimers with stable trimers give another exponent.
unstable = [grow(R, theta_end, split=0.1)[1][0] for R in (1e-8, 1e-10)]
unstable_exponent = slope(unstable[0], unstable[1], 100)
assert abs(unstable_exponent - 0.5) < 0.01


def simulate_islands(hop_over_flux, side, coverage, seed):
    """Lattice Monte Carlo of point islands; two adatoms on a site form one."""
    rnd = random.Random(seed).random
    sites = side*side
    state = bytearray(sites)
    steps = (1, -1, side, -side)
    adatoms, islands, deposited = [], 0, 0
    target = int(coverage*sites)
    while deposited < target:
        m = len(adatoms)
        if rnd()*(hop_over_flux*m + sites) < sites:
            site = int(rnd()*sites)
            deposited += 1
            if state[site] == 0:
                state[site] = 1
                adatoms.append(site)
                continue
        else:
            k = int(rnd()*m)
            old = adatoms[k]
            site = (old + steps[int(rnd()*4)]) % sites
            state[old] = 0
            if state[site] == 0:
                state[site] = 1
                adatoms[k] = site
                continue
            adatoms[k] = adatoms[-1]
            adatoms.pop()
        if state[site] == 1:
            adatoms.remove(site)
            state[site] = 2
            islands += 1
    return islands/sites


def point_island_theory(R, coverage):
    """Mean-field point islands with a self-consistent lattice capture number."""
    def rates(t, y):
        a, n = y
        sinks = max(n + 2*a, 1e-25)
        c = 1.0
        for _ in range(20):
            c = 4*np.pi/np.log(32/(c*sinks))
        return [1 - n - 2*a - c*a*(2*a + n)/R, c*a*a/R + a]
    start = 1e-3*np.sqrt(R)
    sol = solve_ivp(rates, (start, coverage), [start, 0.0], method="LSODA",
                    rtol=1e-7, atol=1e-9*R**(2/3))
    assert sol.success
    return sol.y[1, -1]


hop_ratios = (1e5, 3e6)
mc_cover = 0.1
mc = [simulate_islands(h, 200, mc_cover, 11 + i)
      for i, h in enumerate(hop_ratios)]
theory = [point_island_theory(4/h, mc_cover) for h in hop_ratios]
mc_exponent = slope(mc[0], mc[1], hop_ratios[1]/hop_ratios[0])
theory_exponent = slope(theory[0], theory[1], hop_ratios[1]/hop_ratios[0])
# Mean field omits spatial correlations; the finite lattice adds counting noise.
assert all(abs(x/y - 1) < 0.25 for x, y in zip(mc, theory))
assert abs(mc_exponent - theory_exponent) < 0.04
far_exponent = slope(point_island_theory(1e-14, mc_cover),
                     point_island_theory(1e-16, mc_cover), 100)
assert abs(far_exponent - 1/3) < 0.01
assert abs(far_exponent - 1/3) < abs(theory_exponent - 1/3)

# Worked example: model parameters on the fcc-Cu(100) lattice.
# The dimer barrier is assumed to lie 0.10 eV above the adatom barrier. On real
# Cu(100) the two may be nearly equal; dimers are then not immobile, and their
# motion lowers the density much more than in this example.
temperature, flux, attempt = 200.0, 0.001, 1e13
barrier, bond, dimer_barrier, desorption_energy = 0.40, 0.30, 0.50, 3.0
lattice_nm, strain, barrier_slope = 0.36, 0.02, 1.0
k_ev = constants.k/constants.e
kT = k_ev*temperature


def diffusivity(T, energy=barrier):
    return attempt/4*np.exp(-energy/(k_ev*T))


D = diffusivity(temperature)
R = flux/D
N_sat = saturation(R)
site_nm2 = lattice_nm**2/2
a_full, n_full = grow(R, theta_end)
a_full, N_full = a_full[0], n_full[0]
N_closed = closed_form(R, theta_end)
N_tenfold = grow(10*R, theta_end)[1][0]
local_exponent = slope(N_tenfold, N_full, 10)

shift = strain*barrier_slope
strain_factor = np.exp(shift/(3*kT))
R_strained = flux/diffusivity(temperature, barrier + shift)
strain_full = grow(R_strained, theta_end)[1][0]/N_full
# The remaining difference is the finite-R correction.
assert abs(strain_full/strain_factor - 1) < 0.05

split_rate = attempt*np.exp(-(barrier + bond)/kT)
mobility = np.exp(-(dimer_barrier - barrier)/kT)
N_split = grow(R, theta_end, split=split_rate/D)[1][0]
N_mobile = grow(R, theta_end, mobility=mobility)[1][0]
desorbed = attempt*np.exp(-desorption_energy/kT)*a_full/flux
N_varying = grow(R, grid, varying=True)[1]


def stability_balance(T):
    loss = attempt*np.exp(-(barrier + bond)/(k_ev*T))
    return np.log(loss*saturation(flux/diffusivity(T))/flux)


T_limit = brentq(stability_balance, 150, 400)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Capture number of adatoms", S1)
show("Capture number of islands", S)
show("Full-equation exponent, R=1e-12 to 1e-10", exponent, form=".5f")
show("Exponent of the closed-form error in R", error_order)
show("Closed-form relative error at R=1e-12", errors[1e-12])
show("Touching pairs per disc at coverage 0.05", pairs_per_disc)
show("Cell capture number at coverage 0.1", lattice_capture(0.1))
show("Coverage at maximum, varying capture", theta_peak, "ML")
show("Maximum of G, varying capture", G_peak)
show("Exponent of that maximum", peak_exponent, form=".5f")
show("Exponent with dissociating dimers", unstable_exponent)
for h, x, y in zip(hop_ratios, mc, theory):
    show(f"Monte Carlo density, h/F={h:.0e}", x, "per site")
    show(f"Mean-field density, h/F={h:.0e}", y, "per site")
show("Monte Carlo effective exponent", mc_exponent, form=".3f")
show("Mean-field effective exponent", theory_exponent, form=".3f")
show("Mean-field exponent, R=1e-16 to 1e-14", far_exponent, form=".4f")
show("Example temperature", temperature, "K")
show("Example flux", flux, "ML/s")
show("Attempt rate (rough)", attempt, "1/s")
show("Adatom barrier (rough)", barrier, "eV")
show("Cu lattice constant (rough)", lattice_nm, "nm")
show("Thermal energy", kT, "eV")
show("Diffusivity", D, "sites^2/s")
show("F/D", R)
show("Saturation density", N_sat, "per site")
show("Saturation density", N_sat/site_nm2*1e14, "cm^-2")
show("Island spacing 1/sqrt(N)", np.sqrt(site_nm2/N_sat), "nm")
show("Closed-form density at 0.3 ML", N_closed, "per site")
show("Full-equation density at 0.3 ML", N_full, "per site")
show("Adatom density at 0.3 ML", a_full, "per site")
show("Density ratio for tenfold flux, full", N_tenfold/N_full)
show("Local exponent for tenfold flux", local_exponent)
show("Model tensile strain", 100*strain, "%")
show("Barrier slope per unit strain", barrier_slope, "eV")
show("Barrier shift by strain", shift, "eV")
show("Strain factor, formula", strain_factor)
show("Strain factor, full equations", strain_full)
show("Dimer bond energy (rough)", bond, "eV")
show("Dimer dissociation rate", split_rate, "1/s")
show("Adatom capture rate per island, F/N_sat", flux/N_sat, "1/s")
show("Density change by dissociation", 100*(N_split/N_full - 1), "%")
show("Dimer diffusion barrier (assumed)", dimer_barrier, "eV")
show("Dimer/adatom diffusivity ratio", mobility)
show("Density change by dimer motion", 100*(N_mobile/N_full - 1), "%")
show("Desorption energy (rough)", desorption_energy, "eV")
show("Desorbed fraction of flux", desorbed)
show("Peak density, varying capture, full", N_varying.max(), "per site")
show("Coverage at that peak", grid[N_varying.argmax()], "ML")
show("Temperature where dissociation = capture", T_limit, "K")
print("success")
```

Output:

```
Capture number of adatoms: 3
Capture number of islands: 7
Full-equation exponent, R=1e-12 to 1e-10: 0.33322
Exponent of the closed-form error in R: 0.3324
Closed-form relative error at R=1e-12: 0.0001403
Touching pairs per disc at coverage 0.05: 0.1002
Cell capture number at coverage 0.1: 11.34
Coverage at maximum, varying capture: 0.06524 ML
Maximum of G, varying capture: 0.2597
Exponent of that maximum: 0.33159
Exponent with dissociating dimers: 0.4999
Monte Carlo density, h/F=1e+05: 0.01448 per site
Mean-field density, h/F=1e+05: 0.01514 per site
Monte Carlo density, h/F=3e+06: 0.00575 per site
Mean-field density, h/F=3e+06: 0.005957 per site
Monte Carlo effective exponent: 0.271
Mean-field effective exponent: 0.274
Mean-field exponent, R=1e-16 to 1e-14: 0.3260
Example temperature: 200 K
Example flux: 0.001 ML/s
Attempt rate (rough): 1e+13 1/s
Adatom barrier (rough): 0.4 eV
Cu lattice constant (rough): 0.36 nm
Thermal energy: 0.01723 eV
Diffusivity: 208.2 sites^2/s
F/D: 4.804e-06
Saturation density: 0.005278 per site
Saturation density: 8.146e+12 cm^-2
Island spacing 1/sqrt(N): 3.504 nm
Closed-form density at 0.3 ML: 0.00497 per site
Full-equation density at 0.3 ML: 0.004856 per site
Adatom density at 0.3 ML: 0.000138 per site
Density ratio for tenfold flux, full: 2.098
Local exponent for tenfold flux: 0.3218
Model tensile strain: 2 %
Barrier slope per unit strain: 1 eV
Barrier shift by strain: 0.02 eV
Strain factor, formula: 1.472
Strain factor, full equations: 1.456
Dimer bond energy (rough): 0.3 eV
Dimer dissociation rate: 2.295e-05 1/s
Adatom capture rate per island, F/N_sat: 0.1895 1/s
Density change by dissociation: -0.003332 %
Dimer diffusion barrier (assumed): 0.5 eV
Dimer/adatom diffusivity ratio: 0.003021
Density change by dimer motion: -2.683 %
Desorption energy (rough): 3 eV
Desorbed fraction of flux: 3.492e-64
Peak density, varying capture, full: 0.003743 per site
Coverage at that peak: 0.09 ML
Temperature where dissociation = capture: 275.6 K
success
```
